# In-plane masses of heavy and light holes in quantum wells: a program that tests the result

```python
"""In-plane hole masses in a [001] quantum well.
Result under test: the diagonal Luttinger matrix gives m0/m = g1+g2 (heavy
hole, HH) and g1-g2 (light hole, LH) in the plane, while HH-LH mixing changes
both at k=0 by a closed formula (hard walls, strain splitting included).
g1,g2,g3: Luttinger parameters; C = hbar^2/(2 m0) in eV nm^2; energies in eV,
lengths in nm, wave vectors in 1/nm; hole energies are counted positive.
HH means |Jz|=3/2 and LH means |Jz|=1/2 at zero in-plane wave vector."""
import cmath
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
g1, g2, g3 = 13.4, 4.2, 5.7          # rough values for germanium
WIDTH, STRAIN, BARRIER, SPLIT_OFF = 10.0, 0.050, 0.150, 0.29
DENSITY_CM2, EPS_R, T_USE, DIRECT_GAP = 4e11, 16.0, 4.0, 0.8
a, b = g1 + 2 * g2, g1 - 2 * g2      # inverse LH and HH masses along z
PAIRS = [(0, 1), (0, 2), (1, 2)]


def four_band():
    """Luttinger matrix from spin-3/2 angular momentum matrices."""
    m = np.array([1.5, 0.5, -0.5, -1.5])
    up = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1).astype(complex)
    J = [(up + up.conj().T) / 2, (up - up.conj().T) / 2j,
         np.diag(m).astype(complex)]
    one = np.eye(4)
    square = [(g1 + 2.5 * g2) * one - 2 * g2 * j @ j for j in J]
    cross = {(i, j): -2 * g3 * (J[i] @ J[j] + J[j] @ J[i])
             for i, j in PAIRS}
    jz2 = J[2] @ J[2]
    return dict(square=square, cross=cross, strain=(2.25 * one - jz2) / 2,
                so=0 * one, heavy=(jz2 - 0.25 * one) / 2)


def six_band():
    """p orbitals times spin, with spin-orbit coupling."""
    L = [np.zeros((3, 3), complex) for _ in range(3)]
    for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
        L[i][j, k], L[i][k, j] = -1j, 1j
    sigma = [np.array([[0, 1], [1, 0]], complex),
             np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex)]
    one2, one6 = np.eye(2), np.eye(6)
    square, cross = [], {}
    for i in range(3):
        d = np.full(3, g1 - 2 * g2)
        d[i] = g1 + 4 * g2
        square.append(np.kron(np.diag(d), one2))
    for i, j in PAIRS:
        o = np.zeros((3, 3))
        o[i, j] = o[j, i] = 6 * g3
        cross[i, j] = np.kron(o, one2)
    ls = sum(np.kron(L[i], sigma[i]) for i in range(3))
    jz = np.kron(L[2], one2) + np.kron(np.eye(3), sigma[2] / 2)
    return dict(square=square, cross=cross,
                strain=np.kron(np.diag([0, 0, 1.5]), one2),
                so=SPLIT_OFF / 3 * (one6 - ls),
                heavy=(jz @ jz - 0.25 * one6) / 2, ls=ls)


def bulk(band, k, strain=0.0):
    h = sum(band['square'][i] * k[i]**2 for i in range(3))
    h = h + sum(band['cross'][i, j] * k[i] * k[j] for i, j in PAIRS)
    return C * h + strain * band['strain']


class Well:
    """Multiband well in a sine basis of a hard-wall box."""

    def __init__(self, band, width, strain, n_basis=40, box=None,
                 barrier=0.0, field=0.0):
        box = width if box is None else box
        n = np.arange(1, n_basis + 1)
        x, wt = np.polynomial.legendre.leggauss(200)
        edges = [0, (box - width) / 2, (box + width) / 2, box]
        kz = np.zeros((n_basis, n_basis), complex)
        inside = np.zeros((n_basis, n_basis))
        position = np.zeros((n_basis, n_basis))
        for s in range(3):
            half = (edges[s + 1] - edges[s]) / 2
            if half <= 0:
                continue
            z = edges[s] + half * (x + 1)
            arg = np.outer(n, z) * np.pi / box
            f = np.sqrt(2 / box) * np.sin(arg)
            df = np.sqrt(2 / box) * np.cos(arg) * (n * np.pi / box)[:, None]
            fw = f * (wt * half)
            kz += -1j * fw @ df.T
            position += (fw * (z - box / 2)) @ f.T
            if s == 1:
                inside += fw @ f.T
        one_z, one_b = np.eye(n_basis), np.eye(len(band['so']))
        kz = (kz + kz.conj().T) / 2
        potential = barrier * (one_z - inside) + field * position
        self.h0 = (C * np.kron(np.diag((n * np.pi / box)**2),
                               band['square'][2])
                   + np.kron(potential, one_b)
                   + strain * np.kron(inside, band['strain'])
                   + np.kron(one_z, band['so']))
        self.hx = C * np.kron(kz, band['cross'][0, 2])
        self.hy = C * np.kron(kz, band['cross'][1, 2])
        self.hxx = C * np.kron(one_z, band['square'][0])
        self.hyy = C * np.kron(one_z, band['square'][1])
        self.hxy = C * np.kron(one_z, band['cross'][0, 1])
        self.e0, self.v0 = np.linalg.eigh(self.h0)
        heavy = np.kron(one_z, band['heavy'])
        self.weight = np.real(np.sum(self.v0.conj() * (heavy @ self.v0), 0))

    def matrix(self, k, angle=0.0):
        x, y = k * np.cos(angle), k * np.sin(angle)
        return (self.h0 + x * self.hx + y * self.hy + x * x * self.hxx
                + y * y * self.hyy + x * y * self.hxy)

    def pair(self, kind, level=1):
        chosen = self.weight > 0.5 if kind == 'HH' else self.weight < 0.5
        return np.where(chosen)[0][2 * level - 2:2 * level]

    def edge(self, kind, level=1):
        return self.e0[self.pair(kind, level)].mean()

    def inverse_mass(self, kind, angle=0.0, k=1e-3):
        """m0/m at k=0 from energies at k and 2k, followed by overlap."""
        ref = self.v0[:, self.pair(kind)]
        curv = []
        for q in (k, 2 * k):
            e, v = np.linalg.eigh(self.matrix(q, angle))
            overlap = np.sum(abs(ref.conj().T @ v)**2, 0)
            best = np.argsort(overlap)[-2:]
            curv.append((e[best].mean() - self.edge(kind)) / (C * q * q))
        return (4 * curv[0] - curv[1]) / 3

    def lowest(self, k, angle=0.0):
        return np.linalg.eigvalsh(self.matrix(k, angle))[:2].mean()


def reduced_strain(width, strain):
    return strain * width**2 / (C * np.pi**2)


def mixing_sum(t):
    r = cmath.sqrt(t)
    value = (np.pi**2 / (16 * (1 - t))
             - np.pi * r / cmath.tan(np.pi * r / 2) / (4 * (1 - t)**2))
    return value.real


def formula(kind, width, strain):
    delta = reduced_strain(width, strain)
    pre = 192 * g3**2 / np.pi**2
    if kind == 'HH':
        return g1 + g2 - pre / a * mixing_sum((b - delta) / a)
    return g1 - g2 - pre / b * mixing_sum((a + delta) / b)


def close(x, y, rel):
    return abs(x - y) <= rel * max(abs(x), abs(y))


band4, band6 = four_band(), six_band()

# The orbital model projected on j=3/2 must reproduce the spin-3/2 matrix.
ls_values, ls_vectors = np.linalg.eigh(band6['ls'])
quartet = ls_vectors[:, ls_values > 0]
assert quartet.shape[1] == 4
for k in ([0.3, -0.2, 0.5], [0.1, 0.7, 0.2]):
    projected = quartet.conj().T @ bulk(band6, k, STRAIN) @ quartet
    assert np.allclose(np.linalg.eigvalsh(projected),
                       np.linalg.eigvalsh(bulk(band4, k, STRAIN)), atol=1e-11)

# Diagonal masses and size of the dropped linear coupling.
in_plane = np.real(np.diag(bulk(band4, [1, 0, 0]))) / C
along_z = np.real(np.diag(bulk(band4, [0, 0, 1]))) / C
assert np.allclose(in_plane, [g1 + g2, g1 - g2, g1 - g2, g1 + g2])
assert np.allclose(along_z, [b, a, a, b])
s_term = abs(bulk(band4, [0.3, 0.4, 0.7])[0, 1])
assert close(s_term, 2 * np.sqrt(3) * C * g3 * 0.5 * 0.7, 1e-12)

# Closed sum against explicit summation, on both sides of t=0 and t=1.
m_even = np.arange(2, 20001, 2, dtype=float)
for t in (-3.0, -0.4, 0.23, 4.4, 7.0, 15.5):
    direct = np.sum(m_even**2 / ((m_even**2 - 1)**2 * (m_even**2 - t)))
    assert close(direct, mixing_sum(t), 1e-8)

# Closed masses against diagonalization of the full four-band well.
main = Well(band4, WIDTH, STRAIN)
free = Well(band4, WIDTH, 0.0)
wide = Well(band4, 20.5, STRAIN)
strong = Well(band4, WIDTH, 1.0)
hh, lh = main.inverse_mass('HH'), main.inverse_mass('LH')
hh_free, lh_free = free.inverse_mass('HH'), free.inverse_mass('LH')
lh_wide, hh_strong = wide.inverse_mass('LH'), strong.inverse_mass('HH')
for value, kind, width, strain in (
        (hh, 'HH', WIDTH, STRAIN), (lh, 'LH', WIDTH, STRAIN),
        (hh_free, 'HH', WIDTH, 0), (lh_free, 'LH', WIDTH, 0),
        (lh_wide, 'LH', 20.5, STRAIN), (hh_strong, 'HH', WIDTH, 1.0)):
    assert close(value, formula(kind, width, strain), 1e-3)
assert close(hh, main.inverse_mass('HH', np.pi / 4), 1e-5)
for width in (5.0, 20.0):
    assert close(Well(band4, width, 0).inverse_mass('HH'), hh_free, 1e-4)
assert b < hh < g1 + g2 and lh > hh and lh_wide < 0

# Strong-strain limit (10 eV is a mathematical limit, not a material):
# the HH correction must approach 12 g3^2/delta from below and die out.
hh_limit = Well(band4, WIDTH, 10.0).inverse_mass('HH')
law_ratio = [(g1 + g2 - value) * reduced_strain(WIDTH, strain)
             / (12 * g3**2)
             for value, strain in ((hh_strong, 1.0), (hh_limit, 10.0))]
assert law_ratio[0] < law_ratio[1] < 1 and law_ratio[1] > 0.8
assert 0 < g1 + g2 - hh_limit < 0.1 * (g1 + g2 - hh)

# The crossing of the diagonal n=1 curves is removed by the coupling.
splitting = main.edge('LH') - main.edge('HH')
k_cross = np.sqrt(splitting / (2 * C * g2))
single = Well(band4, WIDTH, STRAIN, n_basis=1)
diag_c = np.real(np.diag(single.matrix(k_cross)))
assert close(diag_c[0], diag_c[1], 1e-9)
levels = np.linalg.eigvalsh(single.matrix(k_cross))
cross_gap = levels[2] - levels[0]
assert close(cross_gap, np.sqrt(3) * splitting, 1e-9)

# Finite barriers: check the edge energy by the square-well equation.
finite = Well(band4, WIDTH, STRAIN, 60, 40.0, BARRIER)


def matching(e):
    q = np.sqrt(e / (C * b))
    return q * np.tan(q * WIDTH / 2) - np.sqrt((BARRIER - e) / (C * b))


e_limit = C * b * (np.pi / WIDTH)**2
e_square = brentq(matching, 1e-8, e_limit * (1 - 1e-9))
assert close(e_square, finite.edge('HH'), 2e-3)
hh_fin, lh_fin = finite.inverse_mass('HH'), finite.inverse_mass('LH')
larger = Well(band4, WIDTH, STRAIN, 80, 50.0, BARRIER)
shift_hh = larger.inverse_mass('HH') - hh_fin
shift_lh = larger.inverse_mass('LH') - lh_fin
assert abs(shift_hh) < 0.01 * hh_fin and abs(shift_lh) < 0.03 * abs(lh_fin)

# Split-off band and gate field, separately and together.
hh_six = Well(band6, WIDTH, STRAIN, 30).inverse_mass('HH')
field_si = sc.e * DENSITY_CM2 * 1e4 / (sc.epsilon_0 * EPS_R)
field = field_si * 1e-9
hh_field = Well(band4, WIDTH, STRAIN, 60, 40.0, BARRIER,
                field).inverse_mass('HH')
six_finite = Well(band6, WIDTH, STRAIN, 60, 40.0, BARRIER)
lh_six_fin = six_finite.inverse_mass('LH')
hh_all = Well(band6, WIDTH, STRAIN, 60, 40.0, BARRIER,
              field).inverse_mass('HH')

# Energy at the circular kF along x, nonparabolicity and warping in the
# finite well (four bands, no field).
k_f = np.sqrt(2 * np.pi * DENSITY_CM2 * 1e-14)
e_f = finite.lowest(k_f) - finite.edge('HH')
dk = 1e-3
mass_f = [2 * C * k_f * 2 * dk / (finite.lowest(k_f + dk, ang)
                                  - finite.lowest(k_f - dk, ang))
          for ang in (0.0, np.pi / 4)]
gap12 = finite.edge('HH', 2) - finite.edge('HH')
kt_use, kt_room = [sc.k * t / sc.e for t in (T_USE, 300.0)]

# Tunnelling through a field-tilted barrier at zero in-plane wave vector,
# with the HH mass along z and the potential drop inside the well left out.
height = BARRIER - finite.edge('HH')
action = 2 * quad(lambda z: np.sqrt(max(height - field * z, 0) / (C * b)),
                  0, height / field)[0]

print(f"Luttinger g1, g2, g3 (input): {g1}, {g2}, {g3}")
print(f"well width (input): {WIDTH:.1f} nm")
print(f"strain splitting (input): {STRAIN*1e3:.0f} meV")
print(f"barrier height (input): {BARRIER*1e3:.0f} meV")
print(f"split-off splitting (input): {SPLIT_OFF*1e3:.0f} meV")
print(f"hole density (input): {DENSITY_CM2:.1e} cm^-2")
print(f"relative permittivity (input): {EPS_R:.0f}")
print(f"hbar^2/(2 m0): {C:.6f} eV nm^2")
print(f"HH mass along z: {1/b:.4f} m0")
print(f"LH mass along z: {1/a:.4f} m0")
print(f"HH in-plane mass, diagonal: {1/(g1+g2):.4f} m0")
print(f"LH in-plane mass, diagonal: {1/(g1-g2):.4f} m0")
print("Hard-wall well, four bands:")
for name, kind, level in (("HH1", 'HH', 1), ("HH2", 'HH', 2),
                          ("LH1", 'LH', 1)):
    print(f"{name} edge: {main.edge(kind, level)*1e3:.2f} meV")
delta_example = reduced_strain(WIDTH, STRAIN)
print(f"reduced strain delta: {delta_example:.3f}")
print(f"mixing sum for HH1: {mixing_sum((b-delta_example)/a):.5f}")
print(f"mixing sum for LH1: {mixing_sum((a+delta_example)/b):.5f}")
print(f"HH1 m0/m formula, numeric: {formula('HH',WIDTH,STRAIN):.4f},"
      f" {hh:.4f}")
print(f"LH1 m0/m formula, numeric: {formula('LH',WIDTH,STRAIN):.4f},"
      f" {lh:.4f}")
print(f"HH1 in-plane mass: {1/hh:.4f} m0 = {sc.m_e/hh:.3e} kg")
print(f"LH1 in-plane mass: {1/lh:.4f} m0")
print(f"HH1 mass rise over diagonal: {100*((g1+g2)/hh-1):.1f} %")
print(f"unstrained HH1 m0/m (any width): {hh_free:.3f}")
print(f"unstrained LH1 m0/m (any width): {lh_free:.2f}")
print(f"HH1 m0/m at 1 and 10 eV strain: {hh_strong:.3f}, {hh_limit:.3f}")
print(f"correction/(12 g3^2/delta) there: {law_ratio[0]:.3f},"
      f" {law_ratio[1]:.3f}")
print(f"LH1 m0/m at 20.5 nm width: {lh_wide:.3f}")
resonance = np.sqrt((16 * b - a) * C * np.pi**2 / STRAIN)
print(f"width where LH1 meets HH4: {resonance:.2f} nm")
print(f"diagonal HH1-LH1 crossing: {k_cross:.4f} nm^-1")
print(f"edge splitting LH1-HH1: {splitting*1e3:.2f} meV")
print(f"n=1 gap at that crossing: {cross_gap*1e3:.2f} meV")
print("Neglected effects and related scales:")
print(f"HH1 mass, finite barrier: {1/hh_fin:.4f} m0")
print(f"LH1 m0/m, finite barrier: {lh_fin:.3f}")
print(f"basis/box shift of HH1 m0/m: {shift_hh:.1e}")
print(f"basis/box shift of LH1 m0/m: {shift_lh:.1e}")
print(f"HH1 mass, hard wall + split-off: {1/hh_six:.4f} m0")
print(f"LH1 m0/m, barrier + split-off: {lh_six_fin:.3f}")
print(f"gate field from density: {field_si*1e-8:.4f} MV/cm")
print(f"HH1 mass, barrier + field: {1/hh_field:.4f} m0")
print(f"HH1 mass, all three effects: {1/hh_all:.4f} m0")
print(f"Fermi wave vector: {k_f:.4f} nm^-1")
print(f"energy at circular kF along x, above HH1 edge: {e_f*1e3:.2f} meV")
print(f"four-band zero-field velocity mass at kF, [100]: {mass_f[0]:.4f} m0")
print(f"four-band zero-field velocity mass at kF, [110]: {mass_f[1]:.4f} m0")
print(f"HH2-HH1 spacing, finite well: {gap12*1e3:.2f} meV")
print(f"kT at {T_USE:.0f} K and 300 K: {kt_use*1e3:.3f},"
      f" {kt_room*1e3:.2f} meV")
print(f"tunnelling exponent (WKB, HH edge, no field in well): {action:.1f}")
scale = (finite.edge('HH') + e_f) / DIRECT_GAP
print(f"hole energy / {DIRECT_GAP} eV direct gap: {scale:.3f}")
print("verified")
```

Printed output:

```
Luttinger g1, g2, g3 (input): 13.4, 4.2, 5.7
well width (input): 10.0 nm
strain splitting (input): 50 meV
barrier height (input): 150 meV
split-off splitting (input): 290 meV
hole density (input): 4.0e+11 cm^-2
relative permittivity (input): 16
hbar^2/(2 m0): 0.038100 eV nm^2
HH mass along z: 0.2000 m0
LH mass along z: 0.0459 m0
HH in-plane mass, diagonal: 0.0568 m0
LH in-plane mass, diagonal: 0.1087 m0
Hard-wall well, four bands:
HH1 edge: 18.80 meV
HH2 edge: 75.21 meV
LH1 edge: 131.97 meV
reduced strain delta: 13.297
mixing sum for HH1: 0.10708
mixing sum for LH1: -0.13774
HH1 m0/m formula, numeric: 14.4953, 14.4954
LH1 m0/m formula, numeric: 26.6122, 26.6126
HH1 in-plane mass: 0.0690 m0 = 6.284e-32 kg
LH1 in-plane mass: 0.0376 m0
HH1 mass rise over diagonal: 21.4 %
unstrained HH1 m0/m (any width): 14.014
unstrained LH1 m0/m (any width): 164.31
HH1 m0/m at 1 and 10 eV strain: 16.689, 17.471
correction/(12 g3^2/delta) there: 0.621, 0.880
LH1 m0/m at 20.5 nm width: -5.557
width where LH1 meets HH4: 20.92 nm
diagonal HH1-LH1 crossing: 0.5947 nm^-1
edge splitting LH1-HH1: 113.17 meV
n=1 gap at that crossing: 196.02 meV
Neglected effects and related scales:
HH1 mass, finite barrier: 0.0774 m0
LH1 m0/m, finite barrier: 14.776
basis/box shift of HH1 m0/m: 1.3e-04
basis/box shift of LH1 m0/m: 8.1e-04
HH1 mass, hard wall + split-off: 0.0692 m0
LH1 m0/m, barrier + split-off: 15.976
gate field from density: 0.0452 MV/cm
HH1 mass, barrier + field: 0.0791 m0
HH1 mass, all three effects: 0.0803 m0
Fermi wave vector: 0.1585 nm^-1
energy at circular kF along x, above HH1 edge: 11.40 meV
four-band zero-field velocity mass at kF, [100]: 0.0919 m0
four-band zero-field velocity mass at kF, [110]: 0.1027 m0
HH2-HH1 spacing, finite well: 36.47 meV
kT at 4 K and 300 K: 0.345, 25.85 meV
tunnelling exponent (WKB, HH edge, no field in well): 34.4
hole energy / 0.8 eV direct gap: 0.030
verified
```
